# Band-energy form of the PAW total energy and its double-counting corrections: a numerical check

```python
"""
Result under test: the PAW total energy in band form,
    sum f*eps + smooth double counting + (AE - smooth) one-centre double counting,
equals the direct PAW energy at self-consistency; before that, the two differ
only at second order in (output - input), provided the change in density is
everywhere small compared with the density.
System: spherical C and C+, exchange-only LDA, frozen 1s core, hartree units.
Symbols:
  r, w      radial nodes and quadrature weights (spectral elements)
  q         charge on each node, w * 4 pi r^2 * density
  phi, phs  all-electron and smooth partial waves times r, inside radius RC
  rho       one-centre occupation matrix (2 x 2 for l = 0 and for l = 1)
  x         all variables: smooth node charges, then rho_s, then rho_p
  G(x)      direct energy without the kinetic energy of the smooth orbitals
AE means all-electron; dc means double counting.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
Z, RC, N = 6, 1.3, 20
EDGES = [0.0, RC, 3.0, 6.0, 11.0, 20.0]
E_SHIFT = 1.0            # energy of second partial wave above the first
NEUTRAL, CATION = (2, 2), (2, 1)

# ---------- radial spectral elements ----------
leg = Legendre.basis(N)
xi = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
pl = leg(xi)
wl = 2 / (N * (N + 1) * pl**2)
dist = xi[:, None] - xi[None, :] + np.eye(N + 1)
diff = pl[:, None] / pl[None, :] / dist
np.fill_diagonal(diff, 0.0)
diff[0, 0], diff[-1, -1] = -N * (N + 1) / 4, N * (N + 1) / 4
stiff_unit = diff.T @ (wl[:, None] * diff)

total = N * (len(EDGES) - 1) + 1
r, w, stiff = np.zeros(total), np.zeros(total), np.zeros((total, total))
for k in range(len(EDGES) - 1):
    a, b = EDGES[k], EDGES[k + 1]
    s = slice(k * N, k * N + N + 1)
    r[s] = a + (b - a) * (xi + 1) / 2
    w[s] += wl * (b - a) / 2
    stiff[s, s] += stiff_unit * 2 / (b - a)
r, w, stiff = r[1:-1], w[1:-1], stiff[1:-1, 1:-1]
M = len(r)
vol = 4 * np.pi * r**2 * w
coulomb = np.linalg.inv(stiff) / np.outer(r, r) + 1 / EDGES[-1]
coulomb = (coulomb + coulomb.T) / 2
kin = [stiff / np.sqrt(np.outer(w, w)) / 2 + np.diag(l * (l + 1) / (2 * r**2))
       for l in (0, 1)]

# augmentation sphere = first element
rs, ws = r[:N], wl[1:] * RC / 2
vol_s = 4 * np.pi * rs**2 * ws
stiff_s = stiff_unit[1:, 1:] * 2 / RC
slope_row = diff[-1, 1:] * 2 / RC


def pad(sphere_values):
    full = np.zeros(M)
    full[:N] = sphere_values
    return full


def v_exchange(n):
    return -(3 * n / np.pi) ** (1 / 3)


def fixed_point(step, x):
    """Linear mixing; step returns (output, information)."""
    history = []
    for _ in range(250):
        out, info = step(x)
        history.append(info)
        if np.max(np.abs(out - x)) < 1e-9:
            return x, info, history
        x = x + 0.4 * (out - x)
    raise AssertionError("self-consistency not reached")


def region(q_val, q_el, v_core, n_core, volume, kernel):
    """Hartree, core-attraction and exchange terms of one density set."""
    v_h = kernel @ q_el
    n = q_val / volume + n_core
    vx = v_exchange(n)
    return dict(hartree=q_el @ v_h / 2, core=v_core @ q_el,
                exchange=np.sum(volume * 0.75 * vx * n), vx_n=vx @ q_val,
                v_es=v_h + v_core, v_x=vx)


def energy_of(p):
    return p["hartree"] + p["core"] + p["exchange"]


def dc_of(p):
    return -p["hartree"] + p["exchange"] - p["vx_n"]


# ---------- all-electron reference atom ----------
def full_atom_step(q):
    v = -Z / r + coulomb @ q + v_exchange(q / vol)
    es, cs = eigh(kin[0] + np.diag(v), subset_by_index=[0, 1])
    ep, cp = eigh(kin[1] + np.diag(v), subset_by_index=[0, 0])
    out = 2 * cs[:, 0]**2 + 2 * cs[:, 1]**2 + 2 * cp[:, 0]**2
    t = 2 * sum(c @ kin[l] @ c for l, c in
                ((0, cs[:, 0]), (0, cs[:, 1]), (1, cp[:, 0])))
    return out, (v, (es[1], ep[0]), cs[:, 0], (cs[:, 1], cp[:, 0]), t)


guess = 2 * 4 * 5.7**3 * r**2 * np.exp(-11.4 * r) \
    + 4 * 4 * 1.5**3 * r**2 * np.exp(-3 * r)
q_atom, atom, _ = fixed_point(full_atom_step, w * guess)
v_atom, eps_atom, c_core, c_val, t_atom = atom
e_atom = t_atom + energy_of(region(q_atom, q_atom, -Z / r, 0.0, vol, coulomb))
assert abs(e_atom / t_atom + 1) < 1e-6      # virial theorem

# ---------- core densities and their potentials ----------
q_core = 2 * c_core**2
n_core = q_core / vol
v_core = coulomb @ q_core - Z / r
u_core = c_core[:N] / np.sqrt(w[:N])
n_edge = n_core[N - 1]
dn_edge = n_edge * (2 * (slope_row @ u_core) / u_core[-1] - 2 / RC)
n_core_sm = n_core.copy()
n_core_sm[:N] = n_edge + dn_edge / (2 * RC) * (rs**2 - RC**2)
shape = vol_s * (1 - (rs / RC)**2)**2
shape /= shape.sum()                        # unit compensation charge
z_smooth = Z - np.sum(vol * (n_core - n_core_sm))
v_core_sm = coulomb @ (vol * n_core_sm - z_smooth * pad(shape))
assert np.max(np.abs((v_core - v_core_sm)[N - 1:])) < 1e-8

# ---------- partial waves ----------
phi, phs, phs2, energies = [], [], [], []
for l in (0, 1):
    cent = l * (l + 1) / (2 * rs**2)
    edge_value = c_val[l][N - 1] / np.sqrt(w[N - 1])
    ae, sm, sm2 = [], [], []
    levels = (eps_atom[l], eps_atom[l] + E_SHIFT)
    for e in levels:
        A = stiff_s / 2 + np.diag(ws * (v_atom[:N] + cent - e))
        u = np.ones(N)
        u[:-1] = -np.linalg.solve(A[:-1, :-1], A[:-1, -1])
        u *= edge_value
        pw = l + 1 + 2 * np.arange(3)
        match = np.array([RC**pw.astype(float), pw * RC**(pw - 1.0),
                          pw * (pw - 1) * RC**(pw - 2.0)])
        target = [u[-1], slope_row @ u,
                  2 * (v_atom[N - 1] + cent[-1] - e) * u[-1]]
        coef = np.linalg.solve(match, target)
        ae.append(u)
        sm.append((rs[:, None]**pw) @ coef)
        sm2.append((rs[:, None]**(pw - 2.0)) @ (coef * pw * (pw - 1)))
    phi.append(np.array(ae).T)
    phs.append(np.array(sm).T)
    phs2.append(np.array(sm2).T)
    energies.append(np.array(levels))


def sphere_matrix(f, v):
    return f.T @ ((ws * v)[:, None] * f)


def sphere_kinetic(f, l):
    return f.T @ stiff_s @ f / 2 + sphere_matrix(f, l * (l + 1) / (2 * rs**2))


one = np.ones(N)
overlap = [sphere_matrix(phi[l], one) - sphere_matrix(phs[l], one)
           for l in (0, 1)]
kin_ae = [sphere_kinetic(phi[l], l) for l in (0, 1)]
kin_sm = [sphere_kinetic(phs[l], l) for l in (0, 1)]


def rho_of(x):
    return [x[M + 4 * l:M + 4 * l + 4].reshape(2, 2) for l in (0, 1)]


def functional(x):
    """G(x), its gradient (smooth potential, D_s, D_p), and all terms."""
    rho = rho_of(x)
    q1 = ws * sum(np.einsum("ai,ij,aj->a", phi[l], rho[l], phi[l])
                  for l in (0, 1))
    q1s = ws * sum(np.einsum("ai,ij,aj->a", phs[l], rho[l], phs[l])
                   for l in (0, 1))
    hat = shape * sum(np.sum(rho[l] * overlap[l]) for l in (0, 1))
    kern = coulomb[:N, :N]
    sm = region(x[:M], x[:M] + pad(hat), v_core_sm, n_core_sm, vol, coulomb)
    ae1 = region(q1, q1, v_core[:N], n_core[:N], vol_s, kern)
    sm1 = region(q1s, q1s + hat, v_core_sm[:N], n_core_sm[:N], vol_s, kern)
    ae1["kinetic"] = sum(np.sum(rho[l] * kin_ae[l]) for l in (0, 1))
    sm1["kinetic"] = sum(np.sum(rho[l] * kin_sm[l]) for l in (0, 1))
    value = energy_of(sm) + energy_of(ae1) - energy_of(sm1) \
        + ae1["kinetic"] - sm1["kinetic"]
    grad = [sm["v_es"] + sm["v_x"]]
    hat_response = shape @ (sm["v_es"][:N] - sm1["v_es"])
    for l in (0, 1):
        d = kin_ae[l] + sphere_matrix(phi[l], ae1["v_es"] + ae1["v_x"]) \
            - kin_sm[l] - sphere_matrix(phs[l], sm1["v_es"] + sm1["v_x"]) \
            + overlap[l] * hat_response
        grad.append(d.ravel())
    return value, np.concatenate(grad), (sm, ae1, sm1)


# ---------- projectors from the reference atom ----------
x_unit = []                                 # one electron in 2s, one in 2p
for l in (0, 1):
    xl = np.zeros(M + 8)
    xl[:M] = c_val[l]**2
    xl[:N] = w[:N] * phs[l][:, 0]**2
    xl[M + 4 * l] = 1.0
    x_unit.append(xl)
v_ref = functional(2 * x_unit[0] + 2 * x_unit[1])[1][:N]
proj = []
for l in (0, 1):
    cent = l * (l + 1) / (2 * rs**2)
    chi = phs2[l] / 2 + (energies[l][None, :] - (v_ref + cent)[:, None]) * phs[l]
    p = chi @ np.linalg.inv(phs[l].T @ (ws[:, None] * chi))
    full = np.zeros((M, 2))
    full[:N] = (ws / np.sqrt(w[:N]))[:, None] * p
    proj.append(full)


# ---------- PAW self-consistency ----------
def paw_step(x, occ):
    _, grad, parts = functional(x)
    eig, units, t_smooth = [], [], 0.0
    for l in (0, 1):
        D = grad[M + 4 * l:M + 4 * l + 4].reshape(2, 2)
        H = kin[l] + np.diag(grad[:M]) + proj[l] @ D @ proj[l].T
        S = np.eye(M) + proj[l] @ overlap[l] @ proj[l].T
        e, c = eigh((H + H.T) / 2, (S + S.T) / 2, subset_by_index=[0, 0])
        c = c[:, 0]
        amp = proj[l].T @ c
        xl = np.zeros(M + 8)
        xl[:M] = c**2
        xl[M + 4 * l:M + 4 * l + 4] = np.outer(amp, amp).ravel()
        eig.append(e[0])
        units.append(xl)
        t_smooth += occ[l] * (c @ kin[l] @ c)
    out = occ[0] * units[0] + occ[1] * units[1]
    g_out, _, parts_out = functional(out)
    bands = occ[0] * eig[0] + occ[1] * eig[1]
    dc_smooth = dc_of(parts[0])
    dc_one = dc_of(parts[1]) - dc_of(parts[2])
    dc_one_out = dc_of(parts_out[1]) - dc_of(parts_out[2])
    return out, dict(direct=t_smooth + g_out, band=bands + dc_smooth + dc_one,
                     mixed=bands + dc_smooth + dc_one_out, bands=bands,
                     dc_smooth=dc_smooth, dc_one=dc_one, eig=eig,
                     units=units, t=t_smooth, parts=parts)


def solve_paw(occ):
    start = occ[0] * x_unit[0] + occ[1] * x_unit[1]
    return fixed_point(lambda x: paw_step(x, occ), start)


# ---------- independent frozen-core all-electron calculation ----------
def solve_frozen_ae(occ):
    keep = np.eye(M) - np.outer(c_core, c_core)

    def step(q):
        p = region(q, q, v_core, n_core, vol, coulomb)
        v = np.diag(p["v_es"] + p["v_x"])
        hs = keep @ (kin[0] + v) @ keep + 1e3 * np.outer(c_core, c_core)
        es, cs = eigh((hs + hs.T) / 2, subset_by_index=[0, 0])
        ep, cp = eigh(kin[1] + v, subset_by_index=[0, 0])
        cs, cp = cs[:, 0], cp[:, 0]
        out = occ[0] * cs**2 + occ[1] * cp**2
        t = occ[0] * cs @ kin[0] @ cs + occ[1] * cp @ kin[1] @ cp
        e = t + energy_of(region(out, out, v_core, n_core, vol, coulomb))
        return out, (e, (es[0], ep[0]))
    return fixed_point(step, occ[0] * c_val[0]**2 + occ[1] * c_val[1]**2)[1]


_, neutral, _ = solve_paw(NEUTRAL)
x_sc, ion, trace = solve_paw(CATION)
ae_neutral, ae_eig_neutral = solve_frozen_ae(NEUTRAL)
ae_ion, ae_eig_ion = solve_frozen_ae(CATION)

# reference atom: PAW must reproduce the all-electron result
assert np.max(np.abs(np.array(neutral["eig"]) - ae_eig_neutral)) < 1e-6
assert abs(neutral["direct"] - ae_neutral) < 1e-6
# cation: two partial waves per channel are a finite, not complete, set
assert abs(ion["direct"] - ae_ion) < 2e-3

# equality of the two forms at self-consistency
assert abs(neutral["direct"] - neutral["band"]) < 1e-8
assert abs(ion["direct"] - ion["band"]) < 1e-8

# potentials and D matrices against finite differences of G
rng = np.random.default_rng(1)
g_sc, grad_sc, _ = functional(x_sc)
fd_error = 0.0
for trial in range(4):
    d = np.zeros(M + 8)
    if trial % 2 == 0:
        d[:M] = x_sc[:M] * rng.uniform(-1, 1, M)
    else:
        for l in (0, 1):
            m = rng.uniform(-1, 1, (2, 2))
            d[M + 4 * l:M + 4 * l + 4] = (m + m.T).ravel() / 2
    h = 1e-4
    fd = (functional(x_sc + h * d)[0] - functional(x_sc - h * d)[0]) / (2 * h)
    fd_error = max(fd_error, abs(fd - grad_sc @ d))
assert fd_error < 1e-6

# explicit double-counting terms against G - G'.x
legendre_dc = g_sc - grad_sc @ x_sc
assert abs(legendre_dc - ion["dc_smooth"] - ion["dc_one"]) < 1e-9

# order of the errors when the input is displaced from self-consistency
lams = (0.02, 0.01)
gap, mix = [], []
for lam in lams:
    x_in = x_sc + lam * (ion["units"][1] - ion["units"][0])
    info = paw_step(x_in, CATION)[1]
    gap.append(info["direct"] - info["band"])
    mix.append(info["mixed"] - ion["direct"])
assert abs(gap[0] / gap[1] - 4) < 0.3
assert abs(mix[0] / mix[1] - 2) < 0.3

# ---------- printed numbers ----------
sm, ae1, sm1 = ion["parts"]
print(f"Sphere radius {RC} bohr, box {EDGES[-1]} bohr, {M} nodes")
print(f"Second partial wave: {E_SHIFT} hartree above the first")
print(f"AE carbon atom total energy: {e_atom:.6f} hartree")
print(f"AE virial E/T: {e_atom / t_atom:.9f}")
print("All energies below in hartree; frozen core, totals include core exchange")
print(f"C  eps 2s, 2p  PAW: {neutral['eig'][0]:.6f} {neutral['eig'][1]:.6f}")
print(f"C  eps 2s, 2p  AE : {ae_eig_neutral[0]:.6f} {ae_eig_neutral[1]:.6f}")
print(f"C+ eps 2s, 2p  PAW: {ion['eig'][0]:.6f} {ion['eig'][1]:.6f}")
print(f"C+ eps 2s, 2p  AE : {ae_eig_ion[0]:.6f} {ae_eig_ion[1]:.6f}")
print("C+ direct form, terms:")
print(f"  smooth orbital kinetic: {ion['t']:.6f}")
for name, p in (("smooth", sm), ("AE one-centre", ae1),
                ("smooth one-centre", sm1)):
    if "kinetic" in p:
        print(f"  {name} kinetic: {p['kinetic']:.6f}")
    print(f"  {name} Hartree: {p['hartree']:.6f}")
    print(f"  {name} core potential: {p['core']:.6f}")
    print(f"  {name} exchange: {p['exchange']:.6f}")
print(f"  direct total: {ion['direct']:.8f}")
print("C+ band form, terms:")
print(f"  sum of f*eps: {ion['bands']:.6f}")
for name, p in (("smooth", sm), ("AE one-centre", ae1),
                ("smooth one-centre", sm1)):
    print(f"  {name} integral vx*n: {p['vx_n']:.6f}")
    print(f"  {name} dc: {dc_of(p):.6f}")
print(f"  one-centre dc difference: {ion['dc_one']:.6f}")
print(f"  band total: {ion['band']:.8f}")
print(f"  |direct - band|: {abs(ion['direct'] - ion['band']):.1e}")
print("C+ iteration: direct(out), band(in), direct - band")
for it in (1, 2, 4, 8):
    if it <= len(trace):
        t = trace[it - 1]
        print(f"  {it}: {t['direct']:.8f} {t['band']:.8f} "
              f"{t['direct'] - t['band']:.2e}")
print(f"Iterations to self-consistency: {len(trace)}")
print("Input displaced by lam electrons 2s->2p: gap, mixed-form error")
for lam, g, m in zip(lams, gap, mix):
    print(f"  lam={lam}: {g:.4e} {m:.4e}")
print(f"  ratios: {gap[0] / gap[1]:.3f} {mix[0] / mix[1]:.3f}")
print(f"Largest finite-difference error of potentials: {fd_error:.1e}")
print(f"C  energy PAW, AE: {neutral['direct']:.6f} {ae_neutral:.6f}")
print(f"C+ energy PAW, AE: {ion['direct']:.6f} {ae_ion:.6f}")
ip, ip_ae = ion["direct"] - neutral["direct"], ae_ion - ae_neutral
print(f"Ionization energy PAW: {ip:.6f} hartree = {ip * EV:.3f} eV")
print(f"Ionization energy AE : {ip_ae:.6f} hartree = {ip_ae * EV:.3f} eV")
print("all good")
```

Running it gives:

```
Sphere radius 1.3 bohr, box 20.0 bohr, 99 nodes
Second partial wave: 1.0 hartree above the first
AE carbon atom total energy: -37.053605 hartree
AE virial E/T: -1.000000000
All energies below in hartree; frozen core, totals include core exchange
C  eps 2s, 2p  PAW: -0.457383 -0.157952
C  eps 2s, 2p  AE : -0.457383 -0.157952
C+ eps 2s, 2p  PAW: -0.890011 -0.579943
C+ eps 2s, 2p  AE : -0.890006 -0.579941
C+ direct form, terms:
  smooth orbital kinetic: 2.050682
  smooth Hartree: 2.741587
  smooth core potential: -9.378784
  smooth exchange: -0.924795
  AE one-centre kinetic: 4.797916
  AE one-centre Hartree: 0.865460
  AE one-centre core potential: -8.122306
  AE one-centre exchange: -3.695971
  smooth one-centre kinetic: 1.549885
  smooth one-centre Hartree: 0.866140
  smooth one-centre core potential: -5.724322
  smooth one-centre exchange: -0.553868
  direct total: -7.80404641
C+ band form, terms:
  sum of f*eps: -2.359966
  smooth integral vx*n: -1.230864
  smooth dc: -2.435518
  AE one-centre integral vx*n: -0.869274
  AE one-centre dc: -3.692156
  smooth one-centre integral vx*n: -0.736414
  smooth one-centre dc: -0.683594
  one-centre dc difference: -3.008563
  band total: -7.80404641
  |direct - band|: 1.9e-12
C+ iteration: direct(out), band(in), direct - band
  1: -7.79876257 -7.81875499 2.00e-02
  2: -7.80293974 -7.80703028 4.09e-03
  4: -7.80400133 -7.80416075 1.59e-04
  8: -7.80404633 -7.80404642 8.98e-08
Iterations to self-consistency: 37
Input displaced by lam electrons 2s->2p: gap, mixed-form error
  lam=0.02: 1.9271e-07 -5.3008e-04
  lam=0.01: 4.8141e-08 -2.6518e-04
  ratios: 4.003 1.999
Largest finite-difference error of potentials: 1.1e-10
C  energy PAW, AE: -8.162073 -8.162073
C+ energy PAW, AE: -7.804046 -7.804047
Ionization energy PAW: 0.358027 hartree = 9.742 eV
Ionization energy AE : 0.358026 hartree = 9.742 eV
all good
```
